\section*{Why double-layer structure alters apparent electrode kinetics: the Frumkin correction}

\section*{Question}

In an electrochemical metallization cell, metal ions cross an electrolyte and are reduced at an inert electrode, where they start a conducting filament. The current can be analysed by plotting its logarithm against electrode potential and reading a transfer coefficient from the slope. Why do that slope, and the exchange current found by extrapolation, depend on the salt content and on the charge of the electrode, even when the electron-transfer step itself is unchanged?

\section*{Answer}

\subsection*{Two things happen at the reaction plane}

The ion does not react in the bulk electrolyte. It reacts at a short distance from the metal, at a plane whose potential differs from that of the bulk. Let the bulk potential be zero, let $\phi_2$ be the potential of the reaction plane, and let $E$ be the potential of the metal. A constant offset in $E$, from surface dipoles or from the choice of reference electrode, changes only constant prefactors. Write $f=e/kT$, with $e>0$, and count cathodic current as positive.

The potential $\phi_2$ enters the rate twice. It sets how many ions are present at the plane, and it sets how much of the applied voltage acts on the electron transfer, since the electron travels from the metal to the plane and not to the bulk.

Take the concentration first. Let the ion have charge number $z$, and let the diffuse layer be in equilibrium, which requires the reaction current to be small enough not to disturb it. For ideal, dilute ions the electrochemical potential is then the same at the plane and in the bulk:
\begin{equation}
kT\ln c_2+ze\phi_2=kT\ln c_{\rm b}
\quad\Longrightarrow\quad
c_2=c_{\rm b}\,e^{-zf\phi_2}.
\label{conc}
\end{equation}
A negative plane attracts positive ions, so $c_2>c_{\rm b}$.

For the driving voltage, consider a slow step that takes up one electron. A simple model shows what $\phi_2$ does without assuming an exponential law. Measure energies in $kT$, with $v=fE$ and $u=f\phi_2$. Let $q$ be a coordinate for the arrangement of the solvent, running from $q=0$ (reactant) to $q=1$ (product), and let $\Lambda$ be the reorganization energy. Before transfer the ion has electrical energy $zu$ and the electron in the metal has $-v$. After transfer the ion has charge $z-1$. With a constant $g$ for the chemical energy difference,
\begin{align}
G_{\rm before}&=\Lambda q^2+zu-v,\\
G_{\rm after}&=\Lambda(q-1)^2+(z-1)u+g .
\end{align}
The electron transfers where the two are equal. The terms $\Lambda q^2$ and $(z-1)u$ cancel, leaving
\begin{equation}
u-v=-2\Lambda q+\Lambda+g
\quad\Longrightarrow\quad
q^*=\frac12+\frac{v-u+g}{2\Lambda}.
\end{equation}
The reactants in the bulk (ion at zero potential, electron in the metal) have energy $-v$. The barrier measured from them is
\begin{equation}
B=G_{\rm before}(q^*)-(-v)=\Lambda q^{*2}+zu .
\end{equation}
Since $\partial q^*/\partial v=1/(2\Lambda)$ and $\partial q^*/\partial u=-1/(2\Lambda)$,
\begin{equation}
\frac{\partial B}{\partial v}=q^*,\qquad
\frac{\partial B}{\partial u}=z-q^* .
\end{equation}
The rate varies as $e^{-B}$. Its logarithm therefore has slope $-q^*$ in $fE$ at fixed $\phi_2$, which identifies $q^*$ as the transfer coefficient $\alpha$. At fixed $E$ its slope in $f\phi_2$ is $\alpha-z$. The part $-z$ comes from the ion concentration and the part $+\alpha$ from the driving voltage.

When $E-\phi_2$ varies by much less than $\Lambda kT/e$, $\alpha$ is nearly constant and the slopes integrate to exponentials. The cathodic rate becomes
\begin{equation}
r_{\rm c}=k\,c_{\rm b}\,
\underbrace{e^{-zf\phi_2}}_{\text{concentration}}\;
\underbrace{e^{-\alpha f(E-\phi_2)}}_{\text{driving voltage}}
=k\,c_{\rm b}\,e^{-\alpha fE}\,e^{(\alpha-z)f\phi_2}.
\label{frumkin}
\end{equation}
The last factor is the Frumkin correction. For a positive ion at a negative plane its two parts compete: accumulation raises the rate, and the loss of driving voltage lowers it. Because $z\ge1$ and $0<\alpha<1$, accumulation wins.

\subsection*{The equilibrium potential does not move}

A correction to one direction alone would violate thermodynamics. The product has charge $z-1$, so its concentration at the plane carries $e^{-(z-1)f\phi_2}$, and its oxidation carries $e^{(1-\alpha)f(E-\phi_2)}$. The total coefficient of $f\phi_2$ in the exponent is
\begin{equation}
-(z-1)-(1-\alpha)=\alpha-z,
\end{equation}
as in the forward direction. The double layer speeds or slows both directions by the same factor.

Copper deposition needs one more step. Let $\mathrm{Cu^{2+}}+e^-\to\mathrm{Cu^+}$ be slow and $\mathrm{Cu^+}+e^-\to\mathrm{Cu}$ fast. Let $\eta=E-E_{\rm eq}$ be the overpotential, negative for deposition. The fast step keeps $\mathrm{Cu^+}$ at the plane in equilibrium with the metal, so $kT\ln c_1+e\phi_2-eE$ is constant and
\begin{equation}
c_1\propto e^{f(\eta-\phi_2)} .
\end{equation}
The reverse of the slow step then varies as
\begin{equation}
e^{f(\eta-\phi_2)}\,e^{(1-\alpha)f(\eta-\phi_2)}
=e^{(2-\alpha)f\eta}\,e^{(\alpha-2)f\phi_2}.
\end{equation}
The forward rate is (\ref{frumkin}) with $z=2$. Let $j_{00}$ be the exchange current density that would hold for $\phi_2=0$; it includes both electrons delivered per slow event. Then
\begin{equation}
j=j_{00}\,e^{(\alpha-2)f\phi_2}
\left[e^{-\alpha f\eta}-e^{(2-\alpha)f\eta}\right].
\label{net}
\end{equation}
The bracket vanishes at $\eta=0$ for any $\phi_2$.

\subsection*{Why the slope changes}

If $\phi_2$ were constant, the correction would rescale the current and leave the slope alone. But $\phi_2$ follows the electrode potential. Define the apparent coefficient from the forward current $j_{\rm c}$ and use (\ref{frumkin}):
\begin{equation}
\alpha_{\rm app}\equiv-\frac1f\frac{d\ln j_{\rm c}}{dE}
=\alpha+(z-\alpha)\,\theta,\qquad
\theta\equiv\frac{d\phi_2}{dE}.
\label{app}
\end{equation}
Here $\theta$ is the share of a small potential change that falls between the reaction plane and the bulk. If $\theta=0$, the whole change drives the electron and the slope gives $\alpha$. If $\theta=1$, the driving voltage stays fixed and the rate changes through the ion concentration alone, so the slope gives $z$.

\subsection*{What sets the reaction-plane potential}

Everything so far holds for any origin of $\phi_2$. To predict it, a double-layer model is needed. The Gouy--Chapman--Stern model has a compact layer of constant capacitance $C_H$ per area between metal and reaction plane, followed by a diffuse layer of point ions in their mean field. Let a monovalent salt of number density $n$ dominate, with the copper too dilute to matter, and let $\varepsilon$ be the permittivity. With $x$ measured from the plane, the Poisson equation is
\begin{equation}
\varepsilon\phi''=-en\left(e^{-f\phi}-e^{f\phi}\right)=2en\sinh f\phi .
\end{equation}
Multiply by $\phi'$ and integrate from the bulk, where $\phi=\phi'=0$:
\begin{equation}
\frac{\varepsilon}{2}\phi'^2=2nkT(\cosh f\phi-1)
=4nkT\sinh^2\frac{f\phi}{2}.
\end{equation}
The potential decays away from the plane, so $\phi'$ has the sign opposite to $\phi$. Without specific adsorption, the charge density on the metal is $\sigma=-\varepsilon\phi'(0)$, and the compact layer requires $\sigma=C_H(V-\phi_2)$, where $V=E-E_{\rm pzc}$ is the potential measured from that of zero charge. Hence
\begin{equation}
C_H(V-\phi_2)=\sqrt{8\varepsilon kTn}\,\sinh\frac{f\phi_2}{2}.
\label{balance}
\end{equation}
The derivative of the right side with respect to $\phi_2$ is the diffuse-layer capacitance
\begin{equation}
C_D=\frac{\varepsilon}{\lambda_D}\cosh\frac{f\phi_2}{2},\qquad
\lambda_D=\sqrt{\frac{\varepsilon kT}{2e^2n}} .
\end{equation}
Differentiating (\ref{balance}) with respect to $E$ gives $C_H(1-\theta)=C_D\theta$, so
\begin{equation}
\theta=\frac{C_H}{C_H+C_D}.
\label{theta}
\end{equation}
The two layers are capacitors in series. In concentrated salt $C_D\gg C_H$ and $\alpha_{\rm app}$ moves towards $\alpha$. In very dilute salt near zero charge $C_D\ll C_H$ and it moves towards $z$. Both limits are approached slowly, since $C_D$ at zero charge varies as $\sqrt n$. With the inputs of the example below ($\alpha=0.5$, $z=2$), $\alpha_{\rm app}$ is still 0.62 at 1 M and 0.56 at 5 M. At 0.1 mM and zero charge it has reached only about 1.85, while the Debye length has grown to 30 nm. Far from zero charge the hyperbolic cosine raises $C_D$ and brings $\theta$ down again, so a Tafel plot is curved.

Salt also acts at fixed electrode potential. Differentiating (\ref{balance}) with respect to $\ln n$ at fixed $V$ gives $-C_H\,d\phi_2=C_D\,d\phi_2+\tfrac12\sigma\,d\ln n$, because the prefactor varies as $\sqrt n$. Therefore
\begin{equation}
\frac{d\phi_2}{d\ln n}=-\frac{\sigma}{2(C_H+C_D)},\qquad
\frac{d\ln j}{d\ln n}=\frac{(z-\alpha)f\sigma}{2(C_H+C_D)} .
\label{order}
\end{equation}
On a negative electrode, inert salt slows the reduction of a positive ion and seems to have a negative reaction order, although it takes no part in the reaction.

\subsection*{Numbers for copper on platinum}

Consider the first copper deposited on platinum across a water-filled gap of 100 nm at 298.15 K, where $kT/e=25.69$ mV. The chosen inputs are rough: 10 mM monovalent salt, 0.02 mM $\mathrm{Cu^{2+}}$, relative permittivity 78, $C_H=20\ \mu$F/cm$^2$, $\alpha=0.5$, $j_{00}=0.3\ \mu$A/cm$^2$, and a copper equilibrium potential 0.10 V below the platinum potential of zero charge. The concentrations are those of the neutral solution outside the diffuse layer, with copper supplied from the far side of the gap. They are not the filling concentrations of a closed gap: at $\eta=-0.10$ V the diffuse layer holds as much excess copper as about 200 nm of the neutral solution, twice the width of the gap. The Debye length is $\lambda_D=3.03$ nm and $\varepsilon/\lambda_D=22.8\ \mu$F/cm$^2$.

At $\eta=-0.10$ V the electrode is at $V=-0.20$ V, and (\ref{balance}) gives $\phi_2=-76.6$ mV. To check this, the left side is $20\times(-0.1234)=-2.47\ \mu$C/cm$^2$. On the right, the prefactor equals $2(kT/e)(\varepsilon/\lambda_D)=1.17\ \mu$C/cm$^2$ and the hyperbolic sine is $-2.11$, which again gives $-2.47\ \mu$C/cm$^2$. The two parts of the Frumkin factor are
\begin{equation}
e^{-2f\phi_2}=389,\qquad e^{0.5f\phi_2}=0.225,\qquad
389\times0.225\approx88 .
\end{equation}
Copper ions are concentrated 389-fold at the plane, the lost driving voltage costs a factor of about 4.4, and the current rises from 2.10 to 184 $\mu$A/cm$^2$.

For the slope, $C_D=22.8\times2.33=53.2\ \mu$F/cm$^2$, so $\theta=20/73.2=0.273$ and
\begin{equation}
\alpha_{\rm app}=0.5+1.5\times0.273=0.91 .
\end{equation}
At $\eta=-0.04$ V, closer to zero charge, $\theta=0.338$ and $\alpha_{\rm app}=1.01$.

A straight Tafel line through the model currents from $\eta=-0.10$ to $-0.04$ V, with the reverse current removed, has a coefficient of 0.96, or 62 mV per decade. The intrinsic value is 118 mV per decade. The line extrapolates to an exchange current density of 4.5 $\mu$A/cm$^2$. The model value at $\eta=0$ is 3.9 $\mu$A/cm$^2$; the line overshoots it because the true slope steepens towards equilibrium. Both are more than ten times $j_{00}$.

The remedy follows from (\ref{frumkin}), which can be written
\begin{equation}
\ln j_{\rm c}+zf\phi_2=\text{constant}-\alpha f(E-\phi_2).
\end{equation}
Plotting the left side against $E-\phi_2$ should give a line of slope $-\alpha f$. This was tested on currents made from a numerical solution of the Poisson--Boltzmann equation and the two-step kinetics, with $\alpha=0.5$ put in. The corrected plot, using $\phi_2$ from (\ref{balance}), returned 0.500. The test shows that the correction is consistent within the model; real data also need the right $\phi_2$ and the right concentration outside the diffuse layer. Two small effects discussed below, copper depletion and copper's own share of the diffuse charge, grow across this window of overpotential. When both are included in the currents, the straight-line coefficient becomes 0.93 and the same corrected plot returns 0.46. An error of 10 mV in $\phi_2$ changes the inferred rate constant by a factor $e^{1.5\times10/25.69}\approx1.8$.

Now hold $\eta=-0.10$ V, $V=-0.20$ V and the copper concentration fixed, and add salt. At 10, 30 and 100 mM the current density is 184, 63 and 22 $\mu$A/cm$^2$, while $\phi_2$ shrinks from $-77$ to $-58$ and $-40$ mV. Equation (\ref{order}) gives an apparent order at 10 mM of
\begin{equation}
\frac{1.5\times(-2.47)}{2\times0.02569\times73.2}\approx-0.985 ,
\end{equation}
close to the threefold drop for the first threefold increase in salt. These values treat the ions as ideal. In a real solution the activity coefficient of $\mathrm{Cu^{2+}}$ also falls as salt is added over this range, which changes both the rate and the equilibrium potential.

\subsection*{When the sign reverses}

Equation (\ref{balance}) is odd: changing the sign of $V$ changes the sign of $\phi_2$. At $V=+0.20$ V the plane is at $+76.6$ mV and the same copper ion is repelled. The Frumkin factor is then $1/88\approx0.011$, a retardation.

The charge of the ion matters equally. For a one-electron reduction of an anion with $z=-2$ on the negative electrode, (\ref{app}) reads $\alpha_{\rm app}=0.5-2.5\,\theta$, which is negative when $\theta>0.2$. At $V=-0.20$ V it is $-0.18$. A more negative electrode then reduces the anion more slowly, because the growing repulsion outweighs the growing driving voltage. This lasts only to about $V=-0.30$ V, where $\theta$ falls below 0.2; beyond that the rate rises again, so the current passes through a minimum.

\subsection*{How far the model can be trusted}

The following changes are evaluated one at a time at $\eta=-0.10$ V, relative to the 184 $\mu$A/cm$^2$ of the simple model. Moving the reaction plane 0.3 nm outward multiplies the rate by 0.57. An adsorbed anion charge of $-1\ \mu$C/cm$^2$ at the plane multiplies it by 2.1. An ion size of 0.7 nm lowers it by about 2\%, and copper's own contribution to the diffuse charge by 4\%. The current depletes copper at the plane by about 6\%, if the far side of the gap stays at bulk concentration; the potential drop across the gap is only a few microvolts. Thus the structure of the first few tenths of a nanometre matters more here than transport across the gap.

Real devices break a further assumption: the potential of zero charge does not stay fixed. Lowering it by 30 mV at the same $\eta$ puts the electrode at $V=-0.17$ V, and the Frumkin factor falls from 88 to 53. The zero-charge potential of copper lies, roughly, several tenths of a volt below that of platinum. As copper covers the surface, $V$ can therefore become positive and the acceleration can turn into the retardation found above. The example describes only the earliest deposit, on almost bare platinum: if the zero-charge potential fell by 0.5 V in proportion to coverage, a coverage of 6\% would already produce the 30 mV shift above. With about $1.5\times10^{15}$ sites per cm$^2$, a current of 184 $\mu$A/cm$^2$ deposits that much in roughly 0.16 s. The reverse term in (\ref{net}) also presupposes metallic copper on the surface. The Tafel line of the example is therefore an illustration and not a steady measurement on platinum. The currents are order-of-magnitude estimates at best. The example also omits nucleation and the underpotential deposition of copper on platinum, either of which can reshape a measured current.

A metallization cell can also use a solid oxide instead of water, and there (\ref{balance}) needs particular care. Mean-field theory requires the Bjerrum length, at which two unit charges interact with energy $kT$, to be small compared with the Debye length. In the bulk water of the example the two are 0.72 and 3.03 nm. At the reaction plane, however, the crowded ions shorten the local Debye length to $\lambda_D/\sqrt{\cosh f\phi_2}\approx1$ nm, and copper carries two charges, so even there the mean-field value is only a rough guide. In SiO$_2$ with relative permittivity 3.9 and an assumed $10^{19}$ mobile monovalent ions of each sign per cm$^3$, the Bjerrum and Debye lengths are 14.4 and 0.53 nm. Ions then pair and correlate strongly, and the value of $\phi_2$ from (\ref{balance}) has no justification. The local argument survives: the rate still depends on the ions present at the reaction site and on the voltage between metal and site. But the concentration must include the ion's interaction energy as well as $ze\phi_2$, and $\phi_2$ must come from a better theory or from measurement. The numerical output below lists the main values of the example.

\section*{Calculated quantities}
\begin{verbatim}
temperature 298.15 K; kT/e 25.69 mV
salt 10.0 mM; Cu2+ 0.020 mM; gap 100 nm
relative permittivity of water 78
compact capacitance 20.0 uF/cm2
E_eq - E_pzc -0.100 V; alpha 0.50; z 2
exchange current density at phi2=0: 0.300 uA/cm2
Debye length 3.032 nm
diffuse capacitance at zero charge 22.78 uF/cm2
eta -0.04 V: E-E_pzc -0.14 V, phi2 -58.34 mV
  concentration factor 93.83, driving factor 0.3213
  Frumkin factor 30.15, dphi2/dE 0.3384
  j without correction 0.624 uA/cm2, with 18.82 uA/cm2
  apparent coefficient 1.008; for an anion z=-2: -0.346
eta -0.07 V: E-E_pzc -0.17 V, phi2 -67.97 mV
  concentration factor 198.54, driving factor 0.2664
  Frumkin factor 52.89, dphi2/dE 0.3040
  j without correction 1.166 uA/cm2, with 61.70 uA/cm2
  apparent coefficient 0.956; for an anion z=-2: -0.260
eta -0.10 V: E-E_pzc -0.20 V, phi2 -76.62 mV
  concentration factor 389.35, driving factor 0.2251
  Frumkin factor 87.65, dphi2/dE 0.2734
  j without correction 2.099 uA/cm2, with 184.02 uA/cm2
  apparent coefficient 0.910; for an anion z=-2: -0.184
phi2 at equilibrium -43.82 mV
exchange current density with double layer 3.875 uA/cm2
Tafel fit, eta -0.10 to -0.04 V, reverse current removed:
  fitted coefficient 0.957
  fitted slope 61.8 mV/decade; intrinsic 118.3 mV/decade
  extrapolated exchange current 4.513 uA/cm2
  coefficient after Frumkin correction 0.5000
salt 10 mM, eta -0.10 V: phi2 -76.62 mV, j 184.02 uA/cm2
salt 30 mM, eta -0.10 V: phi2 -58.39 mV, j 63.48 uA/cm2
salt 100 mM, eta -0.10 V: phi2 -40.17 mV, j 21.91 uA/cm2
Neglected effects at eta -0.10 V (rate ratio to simple model):
  plane 0.3 nm farther out: 0.570
  adsorbed charge -1.0 uC/cm2: 2.083
  ion size 0.7 nm: 0.982
  copper in diffuse charge: 0.960
  copper depletion 6.36 % (D 7.0e-06 cm2/s)
  ohmic loss 1.23 uV (salt D 2.0e-05 cm2/s)
  field at reaction plane 0.357 MV/cm
Bjerrum length in water 7.185e-10 m
SiO2, permittivity 3.9, ions 1e+19 cm^-3:
  Bjerrum length 14.37 nm, Debye length 0.526 nm
\end{verbatim}
